# Body-Fixed Atom-Diatom Hamiltonian and Its Regularity at Linear Geometries: a program that tests the result

```python
# Result under test: the body-fixed atom-diatom Hamiltonian, z axis along R.
# Psi_M = sum_K conj(D^J_MK(alpha,beta,gamma)) F_K(R,r,theta), and the angular part is
#   [1/(2 mu_R R^2) + 1/(2 mu_r r^2)] L_K F_K
#   + 1/(2 mu_R R^2) { [J(J+1)-2K^2] F_K - Coriolis terms from F_(K-1), F_(K+1) },
#   L_K = -(1/sin) d/dtheta sin d/dtheta + K^2/sin^2     (hbar = 1).
# Associated Legendre functions Theta_jK of the same K remove the singularity of L_K
# at theta = 0 and pi.  R: centre of mass of BC to atom A; r: B to C; theta: their angle.
# b = hbar^2/(2 mu_r r^2), B = hbar^2/(2 mu_R R^2), both as wavenumbers in the example.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh_tridiagonal
from scipy.special import lpmv, gammaln
from sympy.physics.wigner import wigner_3j, wigner_6j


def ladder(J, K, step):
    return np.sqrt(max(0.0, J * (J + 1) - K * (K + step)))


def first_derivative(f, x, h=0.005):
    return (f(x - 2*h) - 8*f(x - h) + 8*f(x + h) - f(x + 2*h)) / (12*h)


def second_derivative(f, x, h=0.005):
    return (-f(x - 2*h) + 16*f(x - h) - 30*f(x) + 16*f(x + h) - f(x + 2*h)) / (12*h*h)


# ---------- Test: nine-coordinate Cartesian kinetic energy against the body-fixed form
mass_A, mass_B, mass_C = 2.0, 1.0, 3.0
mu_r_test = mass_B * mass_C / (mass_B + mass_C)
mu_R_test = mass_A * (mass_B + mass_C) / (mass_A + mass_B + mass_C)


def component(K, R, r, t):
    return np.exp(-0.3*R - 0.2*r) * (1 + 0.3*K*R*np.cos(t) + 0.2*r*np.sin(2*t + K))


def geometry(x):
    a, b_pos, c_pos = x[:3], x[3:6], x[6:]
    r_vec = c_pos - b_pos
    R_vec = a - (mass_B*b_pos + mass_C*c_pos) / (mass_B + mass_C)
    R, r = np.linalg.norm(R_vec), np.linalg.norm(r_vec)
    alpha, beta = np.arctan2(R_vec[1], R_vec[0]), np.arccos(R_vec[2] / R)
    ca, sa, cb, sb = np.cos(alpha), np.sin(alpha), np.cos(beta), np.sin(beta)
    frame = np.array([[ca*cb, -sa, ca*sb], [sa*cb, ca, sa*sb], [-sb, 0, cb]])
    body = frame.T @ r_vec
    return R, r, np.arccos(body[2] / r), alpha, beta, np.arctan2(body[1], body[0])


def rotation_functions(J, alpha, beta, gamma):
    m = np.arange(-J, J + 1)
    raising = np.diag([ladder(J, k, 1) for k in m[:-1]], -1)
    J_y = (raising - raising.T) / 2j
    small_d = expm(-1j * beta * J_y).real
    return np.exp(1j*m*alpha)[:, None] * small_d * np.exp(1j*m*gamma)[None, :]


def wavefunction(J, x):
    R, r, t, alpha, beta, gamma = geometry(x)
    F = np.array([component(K, R, r, t) for K in range(-J, J + 1)])
    return rotation_functions(J, alpha, beta, gamma) @ F


def body_fixed_kinetic(J, x):
    R, r, t, alpha, beta, gamma = geometry(x)
    rot_R, rot_r = 1/(2*mu_R_test*R*R), 1/(2*mu_r_test*r*r)
    result = []
    for K in range(-J, J + 1):
        F = component(K, R, r, t)
        along_R = second_derivative(lambda q: q*component(K, q, r, t), R) / R
        along_r = second_derivative(lambda q: q*component(K, R, q, t), r) / r
        F1 = first_derivative(lambda q: component(K, R, r, q), t)
        F2 = second_derivative(lambda q: component(K, R, r, q), t)
        L_F = -F2 - F1/np.tan(t) + K*K*F/np.sin(t)**2
        value = -along_R/(2*mu_R_test) - along_r/(2*mu_r_test) + (rot_R + rot_r)*L_F
        value += rot_R * (J*(J + 1) - 2*K*K) * F
        for step in (1, -1):
            source = K - step
            if abs(source) <= J:
                slope = first_derivative(lambda q: component(source, R, r, q), t)
                shifted = step*slope - source*component(source, R, r, t)/np.tan(t)
                value -= rot_R * ladder(J, source, step) * shifted
        result.append(value)
    return rotation_functions(J, alpha, beta, gamma) @ np.array(result)


point = np.array([1.1, 1.3, 1.9, -0.6, 0.2, -0.9, 0.5, -0.7, 0.1])
particle_masses = np.repeat([mass_A, mass_B, mass_C], 3)
operator_error = 0.0
for J in (1, 2):
    cartesian = np.zeros(2*J + 1, complex)
    for i in range(9):
        unit = np.eye(9)[i]
        cartesian -= second_derivative(
            lambda q: wavefunction(J, point + q*unit), 0.0) / (2*particle_masses[i])
    derived = body_fixed_kinetic(J, point)
    operator_error = max(operator_error,
                         np.max(abs(cartesian - derived)) / np.max(abs(derived)))
assert operator_error < 1e-6

# ---------- Test: factored forms for F = sin^K g(cos theta), any smooth g
th, u = sp.symbols('theta u', real=True)
g = sp.exp(u/2) + u**3
g1, g2 = sp.diff(g, u), sp.diff(g, u, 2)
s, c = sp.sin(th), sp.cos(th)


def L_operator(F, K):
    return -sp.diff(s*sp.diff(F, th), th)/s + K**2*F/s**2


for K in range(0, 4):
    F = s**K * g.subs(u, c)
    checks = [L_operator(F, K) - s**K * (-(1-u**2)*g2 + 2*(K+1)*u*g1
                                       + K*(K+1)*g).subs(u, c),
              sp.diff(F, th) - K*c/s*F + s**(K+1)*g1.subs(u, c)]
    if K > 0:
        checks.append(-sp.diff(F, th) - K*c/s*F
                      - s**(K-1)*((1-u**2)*g1 - 2*K*u*g).subs(u, c))
    for expression in checks:
        for angle in (0.7, 2.1):
            assert abs(float(expression.subs(th, angle).evalf())) < 1e-10


# ---------- Associated Legendre functions, normalised with weight sin(theta)
def angular_function(j, K, x):
    a = abs(K)
    norm = np.sqrt((2*j + 1)/2 * np.exp(gammaln(j - a + 1) - gammaln(j + a + 1)))
    return ((-1)**a if K < 0 else 1) * norm * lpmv(a, j, x)


for j in range(0, 5):
    for K in range(-j, j + 1):
        for t in (0.4, 1.3, 2.6):
            f = lambda q: angular_function(j, K, np.cos(q))
            d1, d2 = first_derivative(f, t), second_derivative(f, t)
            L_f = -d2 - d1/np.tan(t) + K*K*f(t)/np.sin(t)**2
            assert abs(L_f - j*(j + 1)*f(t)) < 1e-5
            for step in (1, -1):
                target = 0.0
                if abs(K + step) <= j:
                    target = ladder(j, K, step)*angular_function(j, K + step, np.cos(t))
                assert abs(step*d1 - K*f(t)/np.tan(t) - target) < 1e-5


def symbolic_theta(j, K):
    norm = sp.sqrt(sp.Rational(2*j + 1, 2)*sp.factorial(j - K)/sp.factorial(j + K))
    return (-1)**K * norm * s**K * sp.diff(sp.legendre(j, u), u, K).subs(u, c)


print("Cartesian vs body-fixed kinetic energy, max relative error: %.1e" % operator_error)
print("Theta_21 with K=1: derivative term, K^2/sin^2 term, sum, 6*Theta_21 (no unit)")
matched, unmatched = symbolic_theta(2, 1), symbolic_theta(2, 0)
for angle in (sp.Rational(1, 10), sp.Rational(1, 100), sp.Rational(1, 1000)):
    derivative_part = float(L_operator(matched, 0).subs(th, angle).evalf(30))
    singular_part = float((matched/s**2).subs(th, angle).evalf(30))
    expected = 6*float(matched.subs(th, angle).evalf(30))
    assert abs(derivative_part + singular_part - expected) < 1e-9
    print("  theta=%.3f rad: %.5f  %.5f  %.6f  %.6f" % (
        float(angle), derivative_part, singular_part,
        derivative_part + singular_part, expected))
print("Theta_20 wrongly used for K=1: L_1 Theta_20 (no unit)")
for angle in (sp.Rational(1, 10), sp.Rational(1, 100), sp.Rational(1, 1000)):
    print("  theta=%.3f rad: %.4e" % (
        float(angle), float(L_operator(unmatched, 1).subs(th, angle).evalf(30))))

for j, K in ((1, 1), (2, 1), (3, 2)):
    F = symbolic_theta(j, K)
    slope_density = sp.lambdify(th, sp.diff(F, th)**2*s, 'numpy')
    centrifugal_density = sp.lambdify(th, K**2*F**2/s, 'numpy')
    slope_part = quad(slope_density, 0, np.pi)[0]
    centrifugal_part = quad(centrifugal_density, 0, np.pi)[0]
    assert abs(centrifugal_part - K*(2*j + 1)/2) < 1e-8
    assert abs(slope_part + centrifugal_part - j*(j + 1)) < 1e-8
    print("j=%d K=%d: slope integral %.4f, K^2/sin^2 integral %.4f, sum %.4f" % (
        j, K, slope_part, centrifugal_part, slope_part + centrifugal_part))

cutoffs = (1e-2, 1e-3, 1e-4)
wrong_integrals = []
for cutoff in cutoffs:
    # Theta_00^2 = 1/2; the two equal halves of the range cancel this factor.
    wrong_integrals.append(quad(lambda q: 1/np.sin(q), cutoff, np.pi/2, limit=200)[0])
    print("Theta_00 used for K=1, cutoff %.0e rad: 1/sin^2 integral %.4f" % (
        cutoff, wrong_integrals[-1]))
assert np.allclose(np.diff(wrong_integrals), np.log(10), atol=1e-4)


# ---------- Angular Hamiltonian at fixed R and r in two independent bases
def body_fixed_matrix(J, j_max, b, B, V1, coriolis=True):
    states = [(j, K) for K in range(-J, J + 1) for j in range(abs(K), j_max + 1)]
    index = {state: i for i, state in enumerate(states)}
    H = np.zeros((len(states), len(states)))
    x, w = np.polynomial.legendre.leggauss(j_max + 6)
    for K in range(-J, J + 1):
        rows = [index[(j, K)] for j in range(abs(K), j_max + 1)]
        f = np.array([angular_function(j, K, x) for j in range(abs(K), j_max + 1)])
        H[np.ix_(rows, rows)] += (f * (w*V1*(1 - x))) @ f.T
    for (j, K), i in index.items():
        H[i, i] += (b + B)*j*(j + 1) + B*(J*(J + 1) - 2*K*K)
        if coriolis and (j, K + 1) in index:
            k = index[(j, K + 1)]
            H[i, k] = H[k, i] = -B*ladder(J, K, 1)*ladder(j, K, 1)
    return H, states


def space_fixed_matrix(J, j_max, b, B, V1):
    states = [(j, l) for j in range(j_max + 1) for l in range(abs(J - j), J + j + 1)]
    H = np.zeros((len(states), len(states)))
    for i, (j, l) in enumerate(states):
        H[i, i] = b*j*(j + 1) + B*l*(l + 1) + V1
        for k, (jp, lp) in enumerate(states[:i]):
            if abs(j - jp) == 1 and abs(l - lp) == 1:
                cosine = (-1)**(J + j + jp) * np.sqrt(
                    float((2*j + 1)*(2*jp + 1)*(2*l + 1)*(2*lp + 1)))
                cosine *= float(wigner_3j(j, 1, jp, 0, 0, 0))
                cosine *= float(wigner_3j(l, 1, lp, 0, 0, 0))
                cosine *= float(wigner_6j(j, l, J, lp, jp, 1))
                H[i, k] = H[k, i] = -V1*cosine
    return H


# The matrix of l^2 at J = j = 1 must have the eigenvalues l(l+1), l = 0, 1, 2.
l_squared, l_states = body_fixed_matrix(1, 1, 0.0, 1.0, 0.0)
chosen = [i for i, state in enumerate(l_states) if state[0] == 1]
l_values = np.linalg.eigvalsh(l_squared[np.ix_(chosen, chosen)])
assert np.allclose(l_values, [0, 2, 6], atol=1e-10)
print("l^2 eigenvalues for J=1, j=1 (hbar^2):", " ".join("%.4f" % abs(v) for v in l_values))

# ---------- Worked example with round model parameters
m_A, m_B, m_C = 20.0, 10.0, 30.0
R_fixed, r_fixed, V1, j_max = 3.0, 1.0, 100.0, 18
mu_r = m_B*m_C/(m_B + m_C)
mu_R = m_A*(m_B + m_C)/(m_A + m_B + m_C)


def rotational_constant(mu, distance):
    inertia = mu*const.atomic_mass*(distance*const.angstrom)**2
    return const.hbar/(4*np.pi*const.c*inertia)/100


b, B = rotational_constant(mu_r, r_fixed), rotational_constant(mu_R, R_fixed)
B_linear = rotational_constant(1.0, np.sqrt(mu_R*R_fixed**2 + mu_r*r_fixed**2))
print("Masses A, B, C: %.1f %.1f %.1f u" % (m_A, m_B, m_C))
print("R = %.1f angstrom, r = %.1f angstrom" % (R_fixed, r_fixed))
print("mu_r = %.4f u, mu_R = %.4f u" % (mu_r, mu_R))
print("b = %.5f cm^-1, B = %.5f cm^-1, V1 = %.1f cm^-1" % (b, B, V1))
print("Largest j in the basis: %d" % j_max)

basis_difference = 0.0
for J in (0, 1, 2):
    levels_body = np.linalg.eigvalsh(body_fixed_matrix(J, j_max, b, B, V1)[0])
    levels_space = np.linalg.eigvalsh(space_fixed_matrix(J, j_max, b, B, V1))
    basis_difference = max(basis_difference, np.max(abs(levels_body - levels_space)))
assert basis_difference < 1e-8
print("Body-fixed vs space-fixed, J=0,1,2, all levels: max difference %.1e cm^-1"
      % basis_difference)

levels_J0 = np.linalg.eigvalsh(body_fixed_matrix(0, j_max, b, B, V1)[0])
H1, states1 = body_fixed_matrix(1, j_max, b, B, V1)
levels_J1, vectors = np.linalg.eigh(H1)
larger_basis = np.linalg.eigvalsh(body_fixed_matrix(1, j_max + 8, b, B, V1)[0])
assert np.max(abs(larger_basis[:3] - levels_J1[:3])) < 1e-7
uncoupled = np.linalg.eigvalsh(body_fixed_matrix(1, j_max, b, B, V1, False)[0])
print("J=0 lowest two levels: %.5f %.5f cm^-1" % tuple(levels_J0[:2]))
swap = [states1.index((j, -K)) for j, K in states1]
K_zero = np.array([K == 0 for j, K in states1])
symmetries = []
for n in range(3):
    v = vectors[:, n]
    symmetries.append(v @ v[swap])
    print("J=1 level %d: %.5f cm^-1, K=0 weight %.5f, K to -K symmetry %+.0f" % (
        n + 1, levels_J1[n], np.sum(v[K_zero]**2), symmetries[-1]))
assert np.allclose(np.abs(symmetries), 1, atol=1e-6)
print("J=1 without Coriolis coupling: %.5f %.5f %.5f cm^-1" % tuple(uncoupled[:3]))
odd_level = levels_J1[[n for n in range(3) if symmetries[n] < 0][0]]
even_level = levels_J1[[n for n in range(1, 3) if symmetries[n] > 0][0]]
print("Splitting of the K=1 pair, even minus odd: %.5f cm^-1" % (even_level - odd_level))

# The odd J=1 level has K=1 only: solve it on a grid that keeps 1/sin^2 explicitly.
n_grid = 4000
h = np.pi/n_grid
middle = (np.arange(n_grid) + 0.5)*h
edge = np.sin(np.arange(n_grid + 1)*h)
sine = np.sin(middle)
diagonal = (b + B)*((edge[:-1] + edge[1:])/(h*h*sine) + 1/sine**2) + V1*(1 - np.cos(middle))
off_diagonal = -(b + B)*edge[1:-1]/(h*h*np.sqrt(sine[:-1]*sine[1:]))
grid_level = eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                              select='i', select_range=(0, 0))[0]
assert abs(grid_level - odd_level) < 1e-3
print("Odd K=1 level from the theta grid: %.5f cm^-1" % grid_level)

# Coriolis coupling must turn the spacing 2B into that of a rigid linear rotor
# as the bending motion is stiffened.
spacing = levels_J1[0] - levels_J0[0]
V1_stiff, j_stiff = 100*V1, 60
stiff = [np.linalg.eigvalsh(body_fixed_matrix(J, j_stiff, b, B, V1_stiff)[0])[0]
         for J in (0, 1)]
spacing_stiff = stiff[1] - stiff[0]
assert abs(spacing_stiff - 2*B_linear) < 0.2*abs(spacing - 2*B_linear)
assert abs(uncoupled[0] - levels_J0[0] - 2*B) < 1e-8
print("J=0 to 1 spacing without Coriolis coupling: %.5f cm^-1" % (uncoupled[0] - levels_J0[0]))
print("J=0 to 1 spacing with Coriolis coupling: %.5f cm^-1" % spacing)
print("Same, V1 = %.0f cm^-1, largest j %d: %.5f cm^-1" % (V1_stiff, j_stiff, spacing_stiff))
print("Rigid linear rotor: B_lin = %.5f, 2 B_lin = %.5f cm^-1" % (B_linear, 2*B_linear))
print("success")
```

It prints:

```
Cartesian vs body-fixed kinetic energy, max relative error: 2.0e-10
Theta_21 with K=1: derivative term, K^2/sin^2 term, sum, 6*Theta_21 (no unit)
  theta=0.100 rad: 18.14616  -19.30032  -1.154165  -1.154165
  theta=0.010 rad: 193.52653  -193.64271  -0.116182  -0.116182
  theta=0.001 rad: 1936.47941  -1936.49103  -0.011619  -0.011619
Theta_20 wrongly used for K=1: L_1 Theta_20 (no unit)
  theta=0.100 rad: 1.6562e+02
  theta=0.010 rad: 1.5819e+04
  theta=0.001 rad: 1.5811e+06
j=1 K=1: slope integral 0.5000, K^2/sin^2 integral 1.5000, sum 2.0000
j=2 K=1: slope integral 3.5000, K^2/sin^2 integral 2.5000, sum 6.0000
j=3 K=2: slope integral 5.0000, K^2/sin^2 integral 7.0000, sum 12.0000
Theta_00 used for K=1, cutoff 1e-02 rad: 1/sin^2 integral 5.2983
Theta_00 used for K=1, cutoff 1e-03 rad: 1/sin^2 integral 7.6009
Theta_00 used for K=1, cutoff 1e-04 rad: 1/sin^2 integral 9.9035
l^2 eigenvalues for J=1, j=1 (hbar^2): 0.0000 2.0000 6.0000
Masses A, B, C: 20.0 10.0 30.0 u
R = 3.0 angstrom, r = 1.0 angstrom
mu_r = 7.5000 u, mu_R = 13.3333 u
b = 2.24768 cm^-1, B = 0.14048 cm^-1, V1 = 100.0 cm^-1
Largest j in the basis: 18
Body-fixed vs space-fixed, J=0,1,2, all levels: max difference 3.9e-12 cm^-1
J=0 lowest two levels: 20.64289 61.81022 cm^-1
J=1 level 1: 20.90902 cm^-1, K=0 weight 0.99931, K to -K symmetry +1
J=1 level 2: 42.53507 cm^-1, K=0 weight 0.00164, K to -K symmetry +1
J=1 level 3: 42.53882 cm^-1, K=0 weight 0.00000, K to -K symmetry -1
J=1 without Coriolis coupling: 20.92385 42.53882 42.53882 cm^-1
Splitting of the K=1 pair, even minus odd: -0.00375 cm^-1
Odd K=1 level from the theta grid: 42.53881 cm^-1
J=0 to 1 spacing without Coriolis coupling: 0.28096 cm^-1
J=0 to 1 spacing with Coriolis coupling: 0.26613 cm^-1
Same, V1 = 10000 cm^-1, largest j 60: 0.26459 cm^-1
Rigid linear rotor: B_lin = 0.13222, 2 B_lin = 0.26443 cm^-1
success
```
